# Coherent Modes of a Gaussian Schell-Model Beam at a Lithography Mask: a program that tests the result

```python
"""Coherent modes of a Gaussian Schell-model beam, tested by diagonalization.

Kernel: W(x1,x2) = exp(-(x1^2+x2^2)/(4 sS^2)) exp(-(x1-x2)^2/(2 sC^2))
sS = rms intensity width, sC = rms coherence width, q = sC/sS.
Result under test: the modes are Hermite-Gaussian and carry the power
fractions p_n = (1-t) t^n with t = exp(-2 arsinh(q/2)).
The example is a 13.5 nm interference-lithography mask; lengths in metres.
"""
import numpy as np
from scipy import constants as const
from scipy.special import gamma

NODES, WEIGHTS = np.polynomial.legendre.leggauss(400)


def kernel(x1, x2, sS, sC):
    return np.exp(-(x1**2 + x2**2) / (4 * sS**2)
                  - (x1 - x2)**2 / (2 * sC**2))


def diagonalize(function, half_width):
    """Eigenvalues (descending), nodes, weights and eigenvectors."""
    x, w = half_width * NODES, half_width * WEIGHTS
    root = np.sqrt(w)
    matrix = root[:, None] * function(x[:, None], x[None, :]) * root[None, :]
    values, vectors = np.linalg.eigh(matrix)
    return values[::-1], x, w, vectors[:, ::-1]


def ratio_formula(q):
    return np.exp(-2 * np.arcsinh(q / 2))


def gaussian_parameters(sS, sC):
    a, b = 1 / (4 * sS**2), 1 / (2 * sC**2)
    c = np.sqrt(a * a + 2 * a * b)
    return a, b, c, a + b + c


def hermite_modes(x, c, count):
    """Normalized Hermite-Gaussian functions with envelope exp(-c x^2)."""
    x = np.asarray(x, dtype=float)
    xi = np.sqrt(2 * c) * x
    modes = [(2 * c / np.pi)**0.25 * np.exp(-c * x**2)]
    modes.append(np.sqrt(2) * xi * modes[0])
    for n in range(1, count - 1):
        modes.append(np.sqrt(2 / (n + 1)) * xi * modes[n]
                     - np.sqrt(n / (n + 1)) * modes[n - 1])
    return np.array(modes[:count])


# Spectrum, modes and mode number from the kernel itself, for several q
order = np.arange(6)
worst_weight_error = 0.0
for q in (0.1, 0.4, 1.0, 3.0, 10.0):
    values, x, w, vectors = diagonalize(
        lambda u, v: kernel(u, v, 1.0, q), 8.0)
    t = ratio_formula(q)
    a, b, c, D = gaussian_parameters(1.0, q)
    fractions = values / values.sum()
    error = np.max(np.abs(fractions[:6] - (1 - t) * t**order))
    worst_weight_error = max(worst_weight_error, error)
    assert error < 1e-9
    assert abs(values[0] - np.sqrt(np.pi / D)) < 1e-9
    functions = hermite_modes(x, c, 4)
    overlaps = [abs(np.sum(np.sqrt(w) * vectors[:, n] * functions[n]))
                for n in range(4)]
    assert np.allclose(overlaps, 1, atol=1e-7)
    mode_number = values.sum()**2 / np.sum(values**2)
    assert abs(mode_number / np.sqrt(1 + 4 / q**2) - 1) < 1e-8
    # the derived weights must exhaust the integrated intensity
    total = np.sum(w * kernel(x, x, 1.0, q))
    assert abs(np.sqrt(np.pi / D) / (1 - t) - total) < 1e-9
    measured_ratio = values[1] / values[0]
    if q == 0.1:
        assert abs((1 - measured_ratio) - q) < q**2
    if q == 10.0:
        assert abs(measured_ratio * q**2 - 1) < 0.03

# Action of the kernel on the generating function, by quadrature
a, b, c, D = gaussian_parameters(1.0, 0.4)


def generating(s, x):
    return np.exp(-c * x**2 + 2 * s * np.sqrt(2 * c) * x - s**2)


x, w = 8 * NODES, 8 * WEIGHTS
for s in (-0.6, 0.3, 0.9):
    for point in (-1.1, 0.2, 0.8):
        left = np.sum(w * kernel(point, x, 1.0, 0.4) * generating(s, x))
        right = np.sqrt(np.pi / D) * generating(b / D * s, point)
        assert abs(left / right - 1) < 1e-10
    overlap = np.sum(w * generating(s, x) * generating(0.5, x))
    assert abs(overlap / (np.sqrt(np.pi / (2 * c)) * np.exp(s)) - 1) < 1e-10

# Example: assumed illustrative values for a beam at the mask
wavelength = 13.5e-9
beam, coherence = 1.0e-3, 0.4e-3
separation = 0.3e-3
grating_period = 80e-9
pitch = grating_period / 2
q = coherence / beam
t = ratio_formula(q)
a, b, c, D = gaussian_parameters(beam, coherence)
values, x, w, vectors = diagonalize(
    lambda u, v: kernel(u, v, beam, coherence), 8 * beam)
fractions = values / values.sum()
effective = np.sqrt(1 + 4 / q**2)

# Beam quality from the mean square transverse wavenumber
h = 1e-3 * beam


def shifted(i, j):
    return kernel(x + i * h, x + j * h, beam, coherence)


mixed = (shifted(1, 1) - shifted(1, -1) - shifted(-1, 1)
         + shifted(-1, -1)) / (4 * h * h)
intensity = kernel(x, x, beam, coherence)
rms_k = np.sqrt(np.sum(w * mixed) / np.sum(w * intensity))
rms_x = np.sqrt(np.sum(w * x**2 * intensity) / np.sum(w * intensity))
assert abs(2 * rms_x * rms_k / effective - 1) < 1e-4  # finite-step error
emittance = effective * wavelength / (4 * np.pi)

# Wavefront curvature leaves the weights alone
radius = 10.0
wave_k = 2 * np.pi / wavelength
curved = diagonalize(lambda u, v: kernel(u, v, beam, coherence)
                     * np.exp(1j * wave_k * (u**2 - v**2) / (2 * radius)),
                     8 * beam)[0]
assert np.allclose(curved[:6] / curved.sum(), (1 - t) * t**order, atol=1e-9)

# Modes needed for 99 percent of the power
needed = int(np.ceil(np.log(0.01) / np.log(t)))
cumulative = np.cumsum(fractions)
assert cumulative[needed - 1] >= 0.99 > cumulative[needed - 2]

# Fringe contrast from the incoherent sum of coherent mode fringes
COUNT = 80
weights_n = np.sqrt(np.pi / D) * t**np.arange(COUNT)
left_field = hermite_modes(-separation / 2, c, COUNT)
right_field = hermite_modes(separation / 2, c, COUNT)


def fringe(position, count=COUNT):
    phase = np.exp(1j * np.pi * position / pitch)
    field = left_field[:count] * phase + right_field[:count] / phase
    return np.sum(weights_n[:count] * np.abs(field)**2)


def fringe_contrast(count):
    samples = [fringe(p, count) for p in np.linspace(0, pitch, 201)]
    return (max(samples) - min(samples)) / (max(samples) + min(samples))


contrast = np.exp(-separation**2 / (2 * coherence**2))
assert abs(fringe_contrast(COUNT) - contrast) < 1e-8
assert abs(fringe_contrast(1) - 1) < 1e-10
step = 1e-4 * pitch
slope = (fringe(pitch / 4 + step) - fringe(pitch / 4 - step)) / (2 * step)
log_slope = pitch / 2 * abs(slope) / fringe(pitch / 4)
assert abs(log_slope / (np.pi * contrast) - 1) < 1e-5

# Two transverse directions: direct diagonalization on a plane grid
beam_y, coherence_y = 0.5e-3, 1.5e-3
t_y = ratio_formula(coherence_y / beam_y)
spacing = 0.25e-3
gx, gy = np.meshgrid(np.arange(-24, 25) * spacing,
                     np.arange(-12, 13) * spacing, indexing="ij")
gx, gy = gx.ravel(), gy.ravel()
exponent = (-(gx[:, None]**2 + gx[None, :]**2) / (4 * beam**2)
            - (gy[:, None]**2 + gy[None, :]**2) / (4 * beam_y**2)
            - (gx[:, None] - gx[None, :])**2 / (2 * coherence**2)
            - (gy[:, None] - gy[None, :])**2 / (2 * coherence_y**2))
plane = np.linalg.eigvalsh(np.exp(exponent))[::-1]
plane = plane / plane.sum()
n = np.arange(30)
products = np.outer((1 - t) * t**n, (1 - t_y) * t_y**n).ravel()
assert np.allclose(plane[:8], np.sort(products)[::-1][:8], atol=1e-7)

# Neglected: flat-topped intensity of the same rms width
flat_width = beam * np.sqrt(gamma(0.25) / gamma(0.75))
flat_intensity = np.exp(-(x / flat_width)**4)
flat_rms = np.sqrt(np.sum(w * x**2 * flat_intensity)
                   / np.sum(w * flat_intensity))
assert abs(flat_rms / beam - 1) < 1e-9
flat = diagonalize(
    lambda u, v: np.exp(-(u**4 + v**4) / (2 * flat_width**4)
                        - (u - v)**2 / (2 * coherence**2)), 8 * beam)[0]
flat_ratios = flat[1:5] / flat[:4]
gauss_ratios = values[1:5] / values[:4]
assert np.ptp(gauss_ratios) < 1e-8
assert np.ptp(flat_ratios) > 0.05

# Neglected: hard aperture
aperture = 2.0e-3
clipped = diagonalize(
    lambda u, v: kernel(u, v, beam, coherence), aperture)[0]
transmitted = clipped.sum() / values.sum()

# Neglected: bandwidth, for a flat wavefront and a coherence width
# proportional to wavelength
bandwidth = 0.04
band_u, band_w = np.polynomial.legendre.leggauss(7)
band_w = band_w / 2
scale = 1 + bandwidth / 2 * band_u
band = diagonalize(
    lambda u, v: sum(bw * kernel(u, v, beam, coherence * f)
                     for bw, f in zip(band_w, scale)), 8 * beam)[0]
gap = separation / 2 / np.tan(np.arcsin(wavelength / grating_period))
band_separation = 2 * gap * np.tan(
    np.arcsin(wavelength * scale / grating_period))
contrast_fixed = np.sum(
    band_w * np.exp(-separation**2 / (2 * (coherence * scale)**2)))
contrast_moving = np.sum(
    band_w * np.exp(-band_separation**2 / (2 * (coherence * scale)**2)))

# Neglected: resist blur and photon noise
blur = 5e-9
blur_factor = np.exp(-2 * np.pi**2 * blur**2 / pitch**2)
z, wz = 8 * blur * NODES, 8 * blur * WEIGHTS
spread = np.exp(-z**2 / (2 * blur**2)) / (np.sqrt(2 * np.pi) * blur)
assert abs(np.sum(wz * spread * np.cos(2 * np.pi * z / pitch))
           - blur_factor) < 1e-10
dose_mj_cm2, absorbed = 20.0, 0.2
photon_energy = const.h * const.c / wavelength
photons = dose_mj_cm2 * 10 * absorbed * (pitch / 2)**2 / photon_energy

print(f"Largest weight error, five q values: {worst_weight_error:.1e}")
print(f"Wavelength: {wavelength*1e9:.1f} nm")
print(f"Photon energy: {photon_energy/const.e:.2f} eV")
print(f"Beam rms width: {beam*1e3:.2f} mm")
print(f"Coherence rms width: {coherence*1e3:.2f} mm")
print(f"Width ratio q: {q:.3f}")
print(f"a, b, c, D: {a/1e6:.4f}, {b/1e6:.4f}, {c/1e6:.4f}, "
      f"{D/1e6:.4f} mm^-2")
print(f"Weight ratio t: {t:.5f}")
for k in range(6):
    print(f"Mode {k} power, formula / diagonalized: "
          f"{(1-t)*t**k:.6f} / {fractions[k]:.6f}")
print(f"Lowest mode rms intensity width: {1e3/(2*np.sqrt(c)):.4f} mm")
print(f"Effective mode number: {effective:.4f}")
print(f"Beam emittance: {emittance*1e9:.3f} nm rad")
print(f"Modes for 99% of power: {needed}")
print(f"Power left out by them: {100*t**needed:.3f} %")
print(f"Grating period: {grating_period*1e9:.0f} nm")
print(f"Fringe pitch: {pitch*1e9:.0f} nm")
print(f"Sampled-point separation: {separation*1e3:.2f} mm")
print(f"Mask-wafer gap: {gap*1e3:.3f} mm")
print(f"Fringe contrast, full kernel: {contrast:.4f}")
for count in (1, 2, 3, 5, 8, 12, 20):
    print(f"Fringe contrast, {count} modes: {fringe_contrast(count):.4f}")
print(f"Normalized image log-slope: {log_slope:.3f}")
print(f"Vertical beam / coherence width: {beam_y*1e3:.2f} / "
      f"{coherence_y*1e3:.2f} mm")
print(f"Vertical weight ratio: {t_y:.5f}")
print(f"Lowest 2D mode power, formula / diagonalized: "
      f"{(1-t)*(1-t_y):.5f} / {plane[0]:.5f}")
print(f"Flat-top lowest-mode power: {flat[0]/flat.sum():.4f}")
print("Flat-top successive ratios: "
      + ", ".join(f"{r:.4f}" for r in flat_ratios))
print(f"Aperture half-width: {aperture*1e3:.1f} mm")
print(f"Aperture transmission: {100*transmitted:.2f} %")
print(f"Lowest-mode power after aperture: {clipped[0]/clipped.sum():.4f}")
print(f"Full bandwidth: {100*bandwidth:.1f} %")
print(f"Band-averaged lowest-mode power: {band[0]/band.sum():.6f}")
print(f"Band contrast, fixed separation: {contrast_fixed:.5f}")
print(f"Band contrast, fixed gap: {contrast_moving:.5f}")
print(f"Resist blur rms: {blur*1e9:.1f} nm")
print(f"Blur factor on contrast: {blur_factor:.4f}")
print(f"Contrast after blur: {contrast*blur_factor:.4f}")
print(f"Dose: {dose_mj_cm2:.0f} mJ/cm2, absorbed fraction {absorbed:.1f}")
print(f"Absorbed photons per half-pitch square: {photons:.0f}")
print(f"Relative photon noise: {100/np.sqrt(photons):.2f} %")
print("success")
```

It prints:

```
Largest weight error, five q values: 1.6e-15
Wavelength: 13.5 nm
Photon energy: 91.84 eV
Beam rms width: 1.00 mm
Coherence rms width: 0.40 mm
Width ratio q: 0.400
a, b, c, D: 0.2500, 3.1250, 1.2748, 4.6498 mm^-2
Weight ratio t: 0.67208
Mode 0 power, formula / diagonalized: 0.327922 / 0.327922
Mode 1 power, formula / diagonalized: 0.220389 / 0.220389
Mode 2 power, formula / diagonalized: 0.148119 / 0.148119
Mode 3 power, formula / diagonalized: 0.099547 / 0.099547
Mode 4 power, formula / diagonalized: 0.066904 / 0.066904
Mode 5 power, formula / diagonalized: 0.044965 / 0.044965
Lowest mode rms intensity width: 0.4429 mm
Effective mode number: 5.0990
Beam emittance: 5.478 nm rad
Modes for 99% of power: 12
Power left out by them: 0.849 %
Grating period: 80 nm
Fringe pitch: 40 nm
Sampled-point separation: 0.30 mm
Mask-wafer gap: 0.876 mm
Fringe contrast, full kernel: 0.7548
Fringe contrast, 1 modes: 1.0000
Fringe contrast, 2 modes: 0.8568
Fringe contrast, 3 modes: 0.8770
Fringe contrast, 5 modes: 0.8140
Fringe contrast, 8 modes: 0.7671
Fringe contrast, 12 modes: 0.7574
Fringe contrast, 20 modes: 0.7549
Normalized image log-slope: 2.371
Vertical beam / coherence width: 0.50 / 1.50 mm
Vertical weight ratio: 0.09167
Lowest 2D mode power, formula / diagonalized: 0.29786 / 0.29786
Flat-top lowest-mode power: 0.2924
Flat-top successive ratios: 0.7827, 0.7218, 0.6890, 0.6640
Aperture half-width: 2.0 mm
Aperture transmission: 95.45 %
Lowest-mode power after aperture: 0.3436
Full bandwidth: 4.0 %
Band-averaged lowest-mode power: 0.327911
Band contrast, fixed separation: 0.75477
Band contrast, fixed gap: 0.75484
Resist blur rms: 5.0 nm
Blur factor on contrast: 0.7346
Contrast after blur: 0.5545
Dose: 20 mJ/cm2, absorbed fraction 0.2
Absorbed photons per half-pitch square: 1087
Relative photon noise: 3.03 %
success
```
